# Refraction shift of the silicon 111 reflection for copper K-alpha: a numerical check

```python
# Result under test: the centre of the symmetric Bragg reflection from a thick
# perfect crystal lies above the vacuum Bragg angle by 2*delta/sin(2*theta_B).
# delta: refractive index decrement, n = 1 - delta; theta_B = asin(lambda/(2d)).
# chi = n^2 - 1; chi_h is its first Fourier coefficient along the plane normal.
# phi: surface tilt, so that the glancing angle to the surface is theta_B + phi.
# Lengths are in angstrom, energies in eV, angular offsets in arcseconds.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

ARCSEC = np.pi / (180 * 3600)
pc = const.physical_constants
lattice = pc["lattice parameter of silicon"][0] * 1e10
# The copper x unit is defined by lambda(Cu K-alpha1) = 1537.400 x units.
wavelength = 1537.400 * pc["Copper x unit"][0] * 1e10
spacing = lattice / np.sqrt(3)
energy = const.h * const.c / (wavelength * 1e-10) / const.e
k = 2 * np.pi / wavelength
bragg = np.arcsin(wavelength / (2 * spacing))

delta = 7.6e-6            # given
form_ratio = 0.75         # rough: f(111)/f(0)
beta = 1.7e-7             # rough: imaginary part of the refractive index
expansion = 2.6e-6        # rough: linear thermal expansion per kelvin
doublet = 20.0            # rough: K-alpha1 to K-alpha2 separation, eV
line_width = 2.0          # rough: natural width of the line, eV

refraction_part = delta / np.tan(bragg) / ARCSEC
wavelength_part = delta * np.tan(bragg) / ARCSEC
shift = 2 * delta / np.sin(2 * bragg) / ARCSEC

# Geometric structure factor of the diamond lattice for 111, per atom.
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
atoms = np.vstack([fcc, fcc + 0.25])
geometry = abs(np.exp(2j * np.pi * atoms.sum(axis=1)).sum()) / len(atoms)
chi_h = 2 * delta * geometry * form_ratio

# Free-electron decrement from the integrated motion, in atomic units.
hartree = pc["Hartree energy in eV"][0]
bohr = pc["Bohr radius"][0] * 1e10
omega = energy / hartree
density = 14 * len(atoms) / lattice**3
period = 2 * np.pi / omega
times = np.linspace(0, period, 2001)
motion = solve_ivp(lambda t, y: [y[1], -np.cos(omega * t)], (0, period),
                   [0.0, 0.0], method="DOP853", t_eval=times,
                   rtol=1e-11, atol=1e-17)
amplitude = 2 * np.mean(motion.y[0][:-1] * np.cos(omega * times[:-1]))
delta_free = 2 * np.pi * density * bohr**3 * amplitude
radius = pc["classical electron radius"][0] * 1e10
delta_radius = radius * wavelength**2 * density / (2 * np.pi)
assert abs(delta_free / delta_radius - 1) < 1e-6
assert abs(delta_free / delta - 1) < 0.05


def exact_shift(phi):
    """Match tangential wavevectors, then impose Bragg's law inside."""
    def mismatch(theta):
        tangential = k * np.cos(theta + phi)
        normal = np.sqrt(((1 - delta) * k)**2 - tangential**2)
        along_h = -tangential * np.sin(phi) + normal * np.cos(phi)
        return along_h / k - np.pi / (spacing * k)
    root = brentq(mismatch, bragg - 1e-3, bragg + 1e-3, xtol=1e-15)
    return (root - bragg) / ARCSEC


def tilted_shift(phi):
    return delta * (np.tan(bragg) + 1 / np.tan(bragg + phi)) / ARCSEC


symmetric_exact = exact_shift(0.0)
assert abs(symmetric_exact - shift) < 2e-3
for degrees in (-5, -1, 1, 20, 60, 90):
    phi = np.radians(degrees)
    assert abs(exact_shift(phi) - tilted_shift(phi)) < 5e-3
laue_shift = exact_shift(np.pi / 2)
assert abs(laue_shift) < 1e-6
# Snell's law alone, at the exact internal Bragg angle.
inside = np.arcsin(wavelength / (1 - delta) / (2 * spacing))
outside = np.arccos((1 - delta) * np.cos(inside))
assert abs((inside - bragg) / ARCSEC - wavelength_part) < 1e-3
assert abs((outside - inside) / ARCSEC - refraction_part) < 1e-3


def period_matrix(offsets, mean, first, third=0.0, pol="sigma"):
    """Transfer matrix of one lattice period, built from thin uniform layers."""
    layers = 200
    theta = bragg + offsets * ARCSEC
    one, zero = np.ones_like(theta, complex), np.zeros_like(theta, complex)
    m11, m12, m21, m22 = one, zero, zero, one
    for j in range(layers):
        u = 2 * np.pi * (j + 0.5) / layers
        eps = 1 + mean + 2 * first * np.cos(u) + 2 * third * np.cos(3 * u)
        q = np.sqrt(eps - np.cos(theta)**2 + 0j)
        adm = q if pol == "sigma" else q / eps
        phase = k * spacing / layers * q
        c, s = np.cos(phase), np.sin(phase)
        m11, m21 = c * m11 + s / adm * m21, -adm * s * m11 + c * m21
        m12, m22 = c * m12 + s / adm * m22, -adm * s * m12 + c * m22
    return m11, m12, m21, m22


def stop_band(first, third=0.0, pol="sigma"):
    """Edges of the range where no propagating Bloch wave exists."""
    x = np.arange(-15, 30, 0.05)
    m = period_matrix(x, -2 * delta, first, third, pol)
    gap = -((m[0] + m[3]) / 2).real - 1
    inside_gap = np.where(gap > 0)[0]
    a, b = inside_gap[0], inside_gap[-1]
    assert len(inside_gap) == b - a + 1 and a > 0 and b < len(x) - 1
    low = x[a-1] - gap[a-1] * (x[a] - x[a-1]) / (gap[a] - gap[a-1])
    high = x[b] - gap[b] * (x[b+1] - x[b]) / (gap[b+1] - gap[b])
    return low, high


low, high = stop_band(-chi_h)
centre, width = (low + high) / 2, high - low
width_formula = 2 * chi_h / np.sin(2 * bragg) / ARCSEC
assert abs(centre - shift) < 3e-3
assert abs(width - width_formula) < 5e-3
low_pi, high_pi = stop_band(-chi_h, pol="pi")
width_pi = high_pi - low_pi
assert abs((low_pi + high_pi) / 2 - shift) < 3e-3
assert abs(width_pi - width_formula * abs(np.cos(2 * bragg))) < 5e-3
assert abs(sum(stop_band(-0.4 * chi_h)) / 2 - shift) < 3e-3
assert abs(sum(stop_band(-chi_h, -0.3 * chi_h)) / 2 - shift) < 3e-3
assert low > 0            # the vacuum Bragg angle is below the plateau

# Extinction depth from the decay of the Bloch wave at the centre.
m = period_matrix(np.array([shift]), -2 * delta, -chi_h)
decay = np.arccosh(-((m[0] + m[3]) / 2).real[0])
depth = spacing / (2 * decay)
depth_formula = wavelength * np.sin(bragg) / (2 * np.pi * chi_h)
assert abs(depth / depth_formula - 1) < 1e-3
absorption_depth = wavelength * np.sin(bragg) / (4 * np.pi * beta)


def reflectivity(x, mean, first):
    """Thick crystal: keep the Bloch wave that carries energy inwards."""
    m11, m12, m21, m22 = period_matrix(x, mean, first)
    t = (m11 + m22) / 2
    root = np.sqrt(t * t - 1)
    vacuum = 1j * np.sin(bragg + x * ARCSEC)
    values = []
    for sign in (1, -1):
        y = (t + sign * root - m11) / m12
        values.append(abs((vacuum - y) / (vacuum + y))**2)
    return np.minimum(*values)


x = np.arange(-15, 30, 0.01) + 0.00137
lossless = reflectivity(x, -2 * delta, -chi_h)
scaled = abs(x - shift) / (width_formula / 2)
plateau, wings = scaled < 0.98, scaled > 1.02
darwin = (scaled[wings] - np.sqrt(scaled[wings]**2 - 1))**2
assert np.max(abs(lossless[plateau] - 1)) < 1e-4
assert np.max(abs(lossless[wings] - darwin)) < 5e-3

# Absorption: modulated with the lattice, then uniform as a control.
mean_abs = -2 * delta + 2j * beta
curve = reflectivity(x, mean_abs, -chi_h + 2j * beta * geometry)
control = reflectivity(x, mean_abs, -chi_h)
peak, peak_control = x[np.argmax(curve)], x[np.argmax(control)]
upper_half = x[curve > curve.max() / 2]
midpoint = (upper_half[0] + upper_half[-1]) / 2
assert abs(peak_control - shift) < 0.05
assert peak < shift - 1
assert abs(midpoint - shift) < 0.3

# Lattice spacing inferred when refraction is ignored.
apparent = wavelength / (2 * np.sin(bragg + shift * ARCSEC))
spacing_error = apparent / spacing - 1
assert abs(spacing_error / (-delta / np.sin(bragg)**2) - 1) < 1e-3


def bragg_change(new_energy, new_spacing):
    new_wavelength = wavelength * energy / new_energy
    return (np.arcsin(new_wavelength / (2 * new_spacing)) - bragg) / ARCSEC


heating = bragg_change(energy, spacing * (1 + expansion))
doublet_angle = bragg_change(energy - doublet, spacing)
line_angle = bragg_change(energy - line_width, spacing)
rounding = shift * 0.05e-6 / delta
assert round(shift, 1) == 6.6

print(f"Lattice parameter of silicon: {lattice:.5f} angstrom")
print(f"Spacing of (111) planes: {spacing:.5f} angstrom")
print(f"Cu K-alpha1 wavelength: {wavelength:.5f} angstrom")
print(f"Photon energy: {energy:.1f} eV")
print(f"Vacuum Bragg angle: {np.degrees(bragg):.4f} degrees")
print(f"sin(theta_B): {np.sin(bragg):.5f}")
print(f"tan(theta_B): {np.tan(bragg):.5f}")
print(f"cot(theta_B): {1/np.tan(bragg):.5f}")
print(f"sin(2 theta_B): {np.sin(2*bragg):.5f}")
print(f"Given delta: {delta:.2e}")
print(f"Free-electron delta: {delta_free:.3e}")
print(f"Given over free-electron delta: {delta/delta_free:.3f}")
print(f"Surface refraction part: {refraction_part:.3f} arcsec")
print(f"Internal wavelength part: {wavelength_part:.3f} arcsec")
print(f"Refraction shift, formula: {shift:.3f} arcsec")
print(f"Refraction shift, formula: {shift*ARCSEC*1e6:.2f} microradian")
print(f"Shift, exact wavevector matching: {symmetric_exact:.4f} arcsec")
print(f"First-order formula minus exact: {shift-symmetric_exact:.1e} arcsec")
print(f"Shift, centre of computed stop band: {centre:.3f} arcsec")
print(f"Form-factor ratio, rough input: {form_ratio:.2f}")
print(f"Geometric factor of 111 per atom: {geometry:.4f}")
print(f"Magnitude of chi_h: {chi_h:.3e}")
print(f"Stop band lower edge: {low:.3f} arcsec")
print(f"Stop band upper edge: {high:.3f} arcsec")
print(f"Stop band width, sigma: {width:.3f} arcsec")
print(f"Stop band width, pi: {width_pi:.3f} arcsec")
print(f"Extinction depth (intensity 1/e): {depth:.0f} angstrom")
print(f"Absorption index beta, rough input: {beta:.1e}")
print(f"Absorption depth off reflection: {absorption_depth:.2e} angstrom")
print(f"Peak reflectivity with absorption: {curve.max():.3f}")
print(f"Peak position with absorption: {peak:.2f} arcsec")
print(f"Peak position, uniform absorption: {peak_control:.2f} arcsec")
print(f"Half-height midpoint with absorption: {midpoint:.3f} arcsec")
print(f"Shift at phi = +1 degree: {exact_shift(np.radians(1)):.2f} arcsec")
print(f"Shift at phi = -1 degree: {exact_shift(np.radians(-1)):.2f} arcsec")
print(f"Symmetric Laue shift below 1e-6 arcsec: {abs(laue_shift) < 1e-6}")
print(f"Relative error of inferred spacing: {spacing_error:.3e}")
print(f"Thermal expansion, rough input: {expansion:.1e} per K")
print(f"Bragg angle change on heating by 1 K: {heating:.3f} arcsec")
print(f"Cooling that mimics the shift, if expansion stayed constant: {shift/abs(heating):.0f} K")
print(f"K-alpha doublet separation, rough input: {doublet:.0f} eV")
print(f"K-alpha doublet separation in angle: {doublet_angle:.0f} arcsec")
print(f"Natural line width, rough input: {line_width:.0f} eV")
print(f"Natural line width in angle: {line_angle:.0f} arcsec")
print(f"Shift uncertainty from rounding delta: {rounding:.3f} arcsec")
print("all tests passed")
```

Printed output:

```
Lattice parameter of silicon: 5.43102 angstrom
Spacing of (111) planes: 3.13560 angstrom
Cu K-alpha1 wavelength: 1.54059 angstrom
Photon energy: 8047.8 eV
Vacuum Bragg angle: 14.2209 degrees
sin(theta_B): 0.24566
tan(theta_B): 0.25343
cot(theta_B): 3.94590
sin(2 theta_B): 0.47627
Given delta: 7.60e-06
Free-electron delta: 7.442e-06
Given over free-electron delta: 1.021
Surface refraction part: 6.186 arcsec
Internal wavelength part: 0.397 arcsec
Refraction shift, formula: 6.583 arcsec
Refraction shift, formula: 31.91 microradian
Shift, exact wavevector matching: 6.5825 arcsec
First-order formula minus exact: 4.1e-04 arcsec
Shift, centre of computed stop band: 6.582 arcsec
Form-factor ratio, rough input: 0.75
Geometric factor of 111 per atom: 0.7071
Magnitude of chi_h: 8.061e-06
Stop band lower edge: 3.092 arcsec
Stop band upper edge: 10.073 arcsec
Stop band width, sigma: 6.981 arcsec
Stop band width, pi: 6.138 arcsec
Extinction depth (intensity 1/e): 7473 angstrom
Absorption index beta, rough input: 1.7e-07
Absorption depth off reflection: 1.77e+05 angstrom
Peak reflectivity with absorption: 0.942
Peak position with absorption: 4.11 arcsec
Peak position, uniform absorption: 6.58 arcsec
Half-height midpoint with absorption: 6.556 arcsec
Shift at phi = +1 degree: 6.16 arcsec
Shift at phi = -1 degree: 7.07 arcsec
Symmetric Laue shift below 1e-6 arcsec: True
Relative error of inferred spacing: -1.259e-04
Thermal expansion, rough input: 2.6e-06 per K
Bragg angle change on heating by 1 K: -0.136 arcsec
Cooling that mimics the shift, if expansion stayed constant: 48 K
K-alpha doublet separation, rough input: 20 eV
K-alpha doublet separation in angle: 130 arcsec
Natural line width, rough input: 2 eV
Natural line width in angle: 13 arcsec
Shift uncertainty from rounding delta: 0.043 arcsec
all tests passed
```
